Student: The roughness floor under cluster impacts is quoted as σ² = V² ln(L/b)/(4πm), with no flux in it. I don't believe it. A surface that has taken one impact per square micrometre can't be as rough as one that has taken millions.

Lecturer: Your objection hits one premise: that the surface is steady. Let's state the others and keep them. The beam arrives at normal incidence. Impacts land independently and uniformly. Each removes the same volume V, from a spot treated as a point. On a small slope ∇h, each also moves material downhill, with a mean sum of volume times displacement equal to −m∇h. We use that mean and ignore its scatter. The variance σ² counts height waves with wavelengths from b to L.

Student: Then where does steadiness come in?

Lecturer: Count progress by the dose Φ, the number of impacts per area. Take a large periodic area A, let hₖ be the integral of h·exp(−ik·r) over it, and define S(k) = ⟨|hₖ|²⟩/A. An impact at r′ changes hₖ by −V exp(−ik·r′). For k ≠ 0 the phases are random, so the cross terms average to zero and the mean squares add. A dose step dΦ brings A dΦ impacts on average and raises S by V² dΦ.

The downhill motion gives dh = m∇²h dΦ. It multiplies hₖ by 1 − mk² dΦ, and so lowers S by 2mk²S dΦ. Together:

dS/dΦ = V² − 2mk²S

The quoted floor sets the left side to zero. That gives S = V²/(2mk²), and

σ² = ∫ S k dk/(2π) = V² ln(L/b)/(4πm),

with k running from 2π/L to 2π/b.

Student: So the flux cancels because roughening and smoothing both come from impacts. But you had to set the left side to zero.

Lecturer: Yes, so let's drop that step. Start from a flat surface, S = 0 at Φ = 0. The solution is

S = V²/(2mk²) · [1 − exp(−2mk²Φ)]

Put this into the same integral and substitute t = 2mk²Φ, for which dk/k = dt/(2t). The result is

σ² = V²/(4πm) · { ln(L/b) − ½[E₁(x_L) − E₁(x_b)] }

x_L = 8π²mΦ/L², x_b = 8π²mΦ/b²

Here E₁(x) is the integral of exp(−t)/t from x to infinity. The E₁ bracket is the correction for finite dose.

Student: Then the flux is back.

Lecturer: Through the dose, which is flux times time. At fixed dose the flux still drops out. At fixed time, a larger flux brings the surface closer to its floor.

Student: How much does this matter for 20 keV argon clusters on silicon?

Lecturer: Take a model of that case, with assumed values V = 1 nm³ and m = 50 nm⁴. Let the wavelengths run from b = 10 nm to L = 1000 nm, and let the dose be 10¹⁶ cm⁻². Then x_L = 0.395. The steady formula gives an rms height of 0.0856 nm, and the finite-dose formula gives 0.0822 nm. The variance is 7.7 % below its steady value.

Student: That looks too small. With that x_L, the longest wave has reached just 33 % of its steady S. Shouldn't most of the variance be missing?

Lecturer: No, because in the steady state equal intervals of ln k carry equal variance. The missing fraction at each k is exp(−2mk²Φ), which falls fast as k grows. At wavelength L it is 67 %. At L/3 the exponent is nine times larger, and the missing fraction is 2.9 %. The deficit sits at the long-wave end of the band.

Student: Then I'll widen the window. The steady formula grows without bound as L grows. Does the real surface in your model do that?

Lecturer: Not at finite dose. For small x, E₁(x) approaches −γ − ln x, where γ is Euler's constant. The two logarithms of L cancel, leaving

σ² → V²/(8πm) · [γ + ln x_b + E₁(x_b)]

For our numbers the rms height tends to 0.0840 nm, however wide the window. The unbounded growth comes from assuming that even the longest waves have had time to settle.

Student: And if I want to use the steady formula with an error of 1 % in the variance?

Lecturer: Set the correction equal to 1 % of ln(L/b) and solve for the dose. In this model, with the same b and L, that takes 3.94 × 10¹⁶ cm⁻². At fixed x_L the dose scales as L²/m, so a window twice as wide needs four times the dose to bring its longest wave equally close to steady.